The largest disorientation between two cubic crystals

**1. One boundary, many angles**

Two grains of a metal line have been mapped, and the rotation that carries one set of crystal axes into the other turns out to be 125.5°. If the cube axes of the second grain are labelled differently, the same two grains are related by a rotation of 21.3°. Nothing in the metal has changed. A table that sorts boundaries by the first kind of angle puts a single boundary under several headings, and any relation sought between angle and electron scattering is then blurred by the labelling.

The cure is to take the smallest angle among all equivalent descriptions. This is the disorientation. Its scale does not run to 180°: for cubic crystals it ends at

θ_max = 2 arccos[(2 + √2)/4] ≈ 62.80°. (1)

**2. Definition and the role of symmetry**

Let A and B be rotation matrices that take crystal coordinates to sample coordinates. One vector then has coordinates x_A and x_B in the two crystals with A x_A = B x_B, so that

x_A = D x_B, D = AᵀB. (2)

A rotation g that maps a crystal onto itself may be inserted before its orientation matrix: A → A g_1 and B → B g_2 describe the same grains. Then D → g_1ᵀ D g_2. Since g_1ᵀ is also a symmetry rotation, the equivalent descriptions are all matrices g_i D g_j.

"Cubic" means here that all 24 proper rotations of the cube are symmetries. They are the identity, six rotations by ±90° and three by 180° about cube axes, eight by ±120° about body diagonals, and six by 180° about face diagonals. Perfect fcc, bcc and diamond crystals meet this condition. Translations play no part, because only orientations are compared.

In a frame whose third axis is the rotation axis, a rotation by θ has diagonal elements cos θ, cos θ and 1. The trace does not depend on the frame, so

tr R = 1 + 2 cos θ, 0 ≤ θ ≤ 180°. (3)

The smallest angle belongs to the largest trace. The trace of a product is unchanged by cyclic reordering:

tr(g_i D g_j) = tr(D g_j g_i). (4)

The product g_j g_i is again one of the 24 rotations. The 24 × 24 = 576 candidates therefore give no angles beyond those of the 24 matrices D g. Symmetry on the left changes the crystal directions named as the rotation axis, but not the set of angles.

Inversion and mirrors do not alter this. To keep the relation a proper rotation, improper operations must enter in pairs, and the product g_j g_i of two improper symmetries is a proper one.

**3. Rotations as unit four-vectors**

For a rotation by θ about the unit vector n, define

q_0 = cos(θ/2), **q** = n sin(θ/2), U(q) = q_0 − i **q**·σ, (5)

where σ stands for the three Pauli matrices. They obey

(a·σ)(b·σ) = a·b + i (a×b)·σ. (6)

To see that U rotates vectors, write c = cos(θ/2) and s = sin(θ/2). From (6), the commutator of n·σ and x·σ is 2i(n×x)·σ, and (n·σ)(x·σ)(n·σ) = 2(n·x)n·σ − x·σ. Hence

U (x·σ) U† = [(c² − s²)x + 2s² n(n·x) + 2cs n×x]·σ
= [x cos θ + (1 − cos θ) n(n·x) + n×x sin θ]·σ. (7)

The part of x along n is kept, and the part normal to n turns by θ. This is the required rotation. Acting with two such matrices in turn shows that U(p)U(q) represents the product of the two rotations. By (6) its components are

scalar part: p_0q_0 − **p**·**q**,
vector part: p_0**q** + q_0**p** + **p**×**q**. (8)

The four-vectors q and −q describe the same rotation, so the angle ω of a product, taken between 0 and 180°, satisfies cos(ω/2) = |scalar part|.

Let s now be the four-vector of a symmetry rotation. Its inverse has the same s_0 and the opposite vector part. As g runs over the group, so does its inverse, and the angles of the matrices D g are given by

cos(ω/2) = |q_0s_0 + q_1s_1 + q_2s_2 + q_3s_3|. (9)

Inserting the 24 rotations into (5), with both overall signs, gives 48 vectors s:

- 8 with one component ±1 (identity, and 180° about cube axes);
- 24 with two components ±1/√2 (90° about cube axes, and 180° about face diagonals);
- 16 with all components ±1/2 (120° about body diagonals).

Each family contains every choice of signs and positions. If a ≥ b ≥ c ≥ d ≥ 0 are the absolute components of q in order, the largest overlap in each family is found by matching signs and using the largest components. The disorientation θ_dis therefore obeys

cos(θ_dis/2) = max[a, (a+b)/√2, (a+b+c+d)/2]. (10)

The problem is to find how small this maximum can be.

**4. The region of least-angle rotations**

Replace D by its equivalent of least angle, with the sign of q chosen so that q_0 ≥ 0. Then q_0 is at least as large as every other overlap in (9). Comparison with a 90° rotation about cube axis i gives

q_0 ≥ (q_0 + |q_i|)/√2, hence |q_i| ≤ (√2 − 1)q_0. (11)

Comparison with the 120° rotations gives

q_0 ≥ (q_0 + |q_1| + |q_2| + |q_3|)/2, hence |q_1| + |q_2| + |q_3| ≤ q_0. (12)

If q_0 were zero, (12) would make all components vanish, which a unit vector forbids. We may divide by q_0 and use the Rodrigues vector

r = **q**/q_0 = n tan(θ/2), t = √2 − 1. (13)

The conditions become

|r_i| ≤ t for each i, |r_1| + |r_2| + |r_3| ≤ 1. (14)

The remaining symmetry rotations add nothing. A 180° rotation about a cube axis requires |r_i| ≤ 1, and one about a face diagonal requires |r_i| + |r_j| ≤ √2. Both follow from |r_i| ≤ t, since 2t ≈ 0.83. Conditions (14) are thus necessary and sufficient for r to have the least angle in its class.

They describe a cube with its corners cut off. The cube faces lie at distance t = tan 22.5°, halfway in angle to the 90° symmetry rotations. The cutting planes lie at distance 1/√3 = tan 30°, halfway to the 120° rotations. Beyond a face, a different labelling of the axes gives a smaller angle.

**5. The farthest point**

By (13), the largest angle belongs to the longest r allowed by (14). Order the absolute components so that r_1 ≥ r_2 ≥ r_3 ≥ 0, and compare r with

v = (t, t, 1 − 2t) = (√2−1, √2−1, 3−2√2). (15)

The last component is about 0.172 and the first two about 0.414, so v is also in descending order and positive. The partial sums of r are bounded by those of v:

r_1 ≤ t,
r_1 + r_2 ≤ 2r_1 ≤ 2t,
r_1 + r_2 + r_3 ≤ 1. (16)

For any weights w_1 ≥ w_2 ≥ w_3 ≥ 0, regrouping gives

w·r = (w_1−w_2)r_1 + (w_2−w_3)(r_1+r_2) + w_3(r_1+r_2+r_3). (17)

No coefficient is negative. Replacing each partial sum by its bound in (16) can only raise the right side, which then equals w·v. Thus w·r ≤ w·v. Taking first w = r and then w = v,

r·r ≤ r·v ≤ v·v. (18)

The length of v follows from t² = 3 − 2√2 and (3−2√2)² = 17 − 12√2:

v·v = 2(3 − 2√2) + 17 − 12√2 = 23 − 16√2 ≈ 0.3726. (19)

Since |r| = tan(θ/2),

cos²(θ/2) = 1/(1 + r·r) ≥ 1/(24 − 16√2)
= 1/[8(3 − 2√2)] = (3 + 2√2)/8. (20)

The last equality uses (3−2√2)(3+2√2) = 1. Because (2+√2)² = 6 + 4√2, the result is the square of (2+√2)/4. Cosine decreases on this range, so θ cannot exceed the angle in (1). The vector v itself satisfies (14), so its angle is already the least in its class, and the bound is attained. This completes the proof. An equivalent form is cos θ_max = 2(3+2√2)/8 − 1 = (2√2 − 1)/4.

A numerical search that used only the traces in (4), minimizing the largest of the 24 from 30 random starts, also gave 62.799°.

**6. The boundary that reaches the bound**

If the bound is reached, all terms in (18) are equal, and

|r − v|² = r·r − 2r·v + v·v = 0. (21)

The ordered vector must be v. Restoring positions and signs gives 3 × 8 = 24 vectors, the corners of the truncated cube.

They all describe the same misorientation. The equivalent matrix g D g⁻¹ has the same angle as D and its Rodrigues vector is turned by g. A rotation other than the identity leaves fixed only vectors along its own axis. The corner v lies along no symmetry axis of the cube, since these have directions of type [100], [110] or [111]. The 24 cube rotations therefore send v to 24 different corners, which is all of them. Up to symmetry there is one extreme misorientation, with axis along [1, 1, √2−1].

It has a simple construction. Turn by 45° about one cube axis and by 45° about a perpendicular one. With C = cos 22.5° and S = sin 22.5°, (8) gives for the product of the x and y rotations

(C,S,0,0)(C,0,S,0) = (C², CS, CS, S²)
= (2+√2, √2, √2, 2−√2)/4. (22)

Here C² = (1+cos 45°)/2, S² = (1−cos 45°)/2 and CS = (sin 45°)/2. Dividing the vector part by C² gives (t, t, t²), and t² = 1 − 2t, so this is v. In matrix form,

D_max =
[ 0.7071 0 0.7071 ]
[ 0.5 0.7071 −0.5 ]
[ −0.5 0.7071 0.5 ]. (23)

This matrix allows a check by hand. Each cube rotation is a permutation matrix with signs and determinant +1, so tr(D g) is a signed sum of three entries of D, one from each row and column. The diagonal gives 0.7071 + 0.7071 + 0.5 = 1.9142. Three other choices of positions, with allowed signs, give the same sum. The two choices that contain the zero give at most 1. For given positions the determinant fixes the product of the three signs, so signs can only be changed in pairs. Changing two signs in any of the first four sums, whose terms are all positive, leaves at most 0.7071 − 0.7071 − 0.5 = −0.5. The largest trace is 1.9142, or 62.80°, with four descriptions tied; the next angle is 90°, from trace 1.

The ties also give the number of distinct matrices in the class. Each of the 24 symmetry rotations is the centre of a region like (14) with 24 corners, and each corner is shared by four regions. This makes 24 × 24/4 = 144 matrices, the number found by listing all g_i D_max g_j.

Misorientations close to the bound are rare among random ones. Three faces meet at a corner, and the angle falls linearly on moving inward from it. This is seen for v by writing

v·r = (3t−1)(r_1+r_2) + (1−2t)(r_1+r_2+r_3), (24)

where both coefficients are positive, so retreat from any of the three faces lowers v·r. The volume within a small angle δ of the bound therefore shrinks as δ³. Among 200,000 uniformly random rotations the largest disorientation was 62.68°, slightly short of the limit. This sample came unusually close; the largest value in a sample of this size is typically about 62.57°.

**7. Restricted textures and lower symmetry**

Suppose first that all grains of a film share a [111] direction along the film normal and differ only by rotation about it. A turn by 120° is a symmetry, so any relative angle can be brought between −60° and 60°. The disorientation then cannot exceed 60°. A turn by 60° has r = (1,1,1)/3, which satisfies (14), so 60° is reached. For a shared [100] direction the period is 90° and the limit is 45°, where r = (t,0,0). Both ideal textures exclude the extreme boundary of Section 6.

The result (1) also depends on the 90° symmetry rotations. Some cubic crystal classes have only 12 proper rotations: the identity, three by 180° about cube axes and eight by ±120°. Condition (11) is then absent, while (12) remains. It gives

r·r ≤ (|r_1| + |r_2| + |r_3|)² ≤ 1, (25)

and hence θ ≤ 90°. Equality holds for r = (1,0,0), a quarter turn about a cube axis. That turn is a true misorientation in such crystals, but no misorientation at all in an fcc metal. Zincblende crystals such as GaAs have these 12 proper rotations, but their Laue class has all 24; a diffraction map indexed by Laue symmetry does not resolve the polarity, treats the quarter turn as a symmetry, and reports angles bounded by (1). A cubic unit cell alone therefore does not establish (1).

**8. Two cobalt grains**

Consider two fcc cobalt grains in an interconnect film, with chosen Bunge Euler angles (φ₁, Φ, φ₂) of (20°, 35°, 10°) for A and (110°, 80°, 55°) for B. In the convention of (2), each orientation matrix is R_z(φ₁)R_x(Φ)R_z(φ₂). The product AᵀB is

D =
[ 0.0219 −0.1583 0.9871 ]
[ 0.9431 −0.3245 −0.0729 ]
[ 0.3318 0.9326 0.1422 ]. (26)

Its trace is 0.0219 − 0.3245 + 0.1422 = −0.1604. By (3), cos θ = −0.5802 and θ = 125.5°, the first angle quoted in Section 1.

The large entries 0.9871, 0.9431 and 0.9326 are cosines of angles between cube axes of the two grains, so after relabelling each axis lies within about 21° of its partner. The best symmetry rotation has rows (0,1,0), (0,0,1) and (1,0,0). Multiplication by it on the right moves the third column of D to first place:

D g =
[ 0.9871 0.0219 −0.1583 ]
[ −0.0729 0.9431 −0.3245 ]
[ 0.1422 0.3318 0.9326 ]. (27)

The trace is now 2.8628, so cos θ = 0.9314 and the disorientation is 21.35°.

To find the axis of R = D g, note from (7) that R_32 − R_23 = 2n_1 sin θ, with the other components following cyclically. Also 1 + tr R = 2(1 + cos θ), and sin θ/(1 + cos θ) = tan(θ/2). Hence

r = (R_32−R_23, R_13−R_31, R_21−R_12)/(1 + tr R)
= (0.6563, −0.3005, −0.0948)/3.8628
= (0.170, −0.078, −0.025). (28)

No component exceeds 0.414 in size and the absolute values add to 0.272, so (14) confirms that no other labelling does better. The second-smallest angle is 71.2°. The axis is (0.901, −0.413, −0.130) in the coordinates of crystal A, up to symmetry.

**9. Real films**

Orientation maps carry errors; take roughly 0.5° per grain. For two rotations with angles α and β and axes n and m, (8) gives the scalar part

cos(α/2)cos(β/2) − (n·m) sin(α/2)sin(β/2) ≥ cos[(α+β)/2]. (29)

The angle of the product is therefore at most α + β; if α + β exceeds 180° this is true trivially. The two mapping errors multiply every D g by a rotation of at most 1.0°, so the disorientation changes by no more than that. In 5000 random trials on the example the largest change was 0.99°. Errors cannot push a computed disorientation above 62.80°, because (1) holds for every rotation matrix.

A film strain of roughly +0.3% in plane and −0.3% along the normal breaks the cubic symmetry slightly. With ε = 0.003, a lattice direction at angle φ from the normal tilts by about ε sin 2φ, at most 0.003 rad or 0.17°. Two directions related by a cubic operation can tilt in opposite senses, so the cubic operations hold only to within about 2ε, or 0.34°.

The crystal phase matters far more. Bulk cobalt is hcp at room temperature, and thin films can contain both fcc and hcp grains. Two hcp grains have 12 symmetry rotations: six about the c axis and six half turns about axes 30° apart in the basal plane. The halfway rule of Section 4 now bounds r by a twelve-sided prism, with side faces at distance tan 45° = 1 and end faces at tan 15°. Its corners satisfy

r·r = 1/cos² 15° + tan² 15°, θ = 93.84°. (30)

This is 31.0° above the cubic limit. A boundary between an fcc and an hcp grain needs different symmetry groups on the two sides. It also needs a stated choice of how the hcp reference axes are set against the cube axes, because the angle depends on that choice. If the hcp c axis is assigned to [111] and an a axis to [1, −1, 0], for example, two grains with these directions parallel have angle zero; an assignment that is not equivalent to this one by symmetry generally gives the same boundary a different angle, for instance 30° if the a axis is assigned to [1, 1, −2] instead. For any fixed choice the 24 cubic relabellings remain available for the fcc grain, so the smallest angle still cannot exceed 62.80°, but this limit need not be reached.

The disorientation also leaves the boundary plane and the atomic arrangement unspecified. Boundaries with the same disorientation may transmit electrons differently, so 62.80° limits a geometrical label and sets no limit on boundary resistance. The values used here are collected in the numerical output below.

Numbers as computed

```
Bound: cos(half angle) = 0.853553
Bound: angle = 62.7994 deg = 1.09606 rad
Face distance t = 0.414214
Corner vector v = 0.414214 0.414214 0.171573
v.v = 0.372583
Maximum from optimization = 62.799 deg
Number of random rotations = 200000
Largest disorientation among them = 62.683 deg
Maximizer quaternion = 0.853553 0.353553 0.353553 0.146447
Maximizer axis = 0.6786 0.6786 0.2811
Maximizer matrix row 1 = 0.7071 0.0000 0.7071
Maximizer matrix row 2 = 0.5000 0.7071 -0.5000
Maximizer matrix row 3 = -0.5000 0.7071 0.5000
Maximizer trace = 1.914214
Number of tied least-angle equivalents = 4
Next larger equivalent angle = 90.000 deg
Distinct rotations in maximizer class = 144
Maximum with only 12 cubic rotations = 90.000 deg
Example: fcc Co grain A Euler angles (deg) = 20 35 10
Example: fcc Co grain B Euler angles (deg) = 110 80 55
Example D row 1 = 0.0219 -0.1583 0.9871
Example D row 2 = 0.9431 -0.3245 -0.0729
Example D row 3 = 0.3318 0.9326 0.1422
Example trace of D = -0.1604
Example angle before reduction = 125.463 deg
Example best g row 1 = 0 1 0
Example best g row 2 = 0 0 1
Example best g row 3 = 1 0 0
Example largest trace of D g = 2.8628
Example reduced vector r = 0.1699 -0.0778 -0.0245
Example sum of |r_i| = 0.2723
Example axis in crystal A = 0.9014 -0.4129 -0.1302
Example disorientation = 21.347 deg
Example second-smallest angle = 71.234 deg
Example distance below bound = 41.452 deg
Mapping error assumed per grain = 0.5 deg
Largest sampled change from mapping error = 0.993 deg
Film strain assumed, in plane = 0.3 %
Film strain assumed, out of plane = -0.3 %
Largest lattice-direction tilt from strain = 0.172 deg
Maximum for two hcp grains = 93.841 deg
Excess of hcp maximum over cubic = 31.042 deg
```
